# Orbital magnetisation of a two-dimensional normal insulator from Wannier functions: a numerical check

```python
# Orbital magnetisation of a 2D Chern-zero insulator (Hartree a.u., charge -1, m = -(r x v)/2,
# v = i[H,r]).  Claim: M = M_LC + M_IC with, in a smooth periodic gauge, E_nm = <u_n|H_k|u_m>,
#   M_LC = Im sum_n  Int d2k/(2pi)^2 <dx u_n|H_k|dy u_n>   (interior Wannier functions)
#   M_IC = Im sum_nm Int d2k/(2pi)^2 E_nm <dx u_m|dy u_n>  (rbar x vbar of surface orbitals)
# v_ij = 2 Im(r_ij H_ji); K_ab = (1/2A0) sum_R R_a sum_mn v^b_(mR,n0); M_IC = -(K_xy-K_yx)/2;
# A_mn = i<u_m|d u_n>; G = Im Int tr(E Ax Ay); covariant parts: M_LC + G and M_IC - G.
# Roads: k integrals, bulk Wannier sums, sum over states, diagonalised finite samples.
import numpy as np
from scipy.constants import physical_constants as pc

a = 6.0
A0 = a * a
tau = a * np.array([[0, 0], [.5, 0], [.5, .5], [0, .5]])
eps = np.array([-0.15, 0.10, -0.10, 0.15])
t, phi = -0.05, np.pi / 3
# (site s in cell 0, site u in cell D, D, phase): <s,0|H|u,D> = t exp(i phase)
bonds = [(0, 1, (0, 0), 0), (1, 0, (1, 0), 0), (3, 2, (0, 0), 0), (2, 3, (1, 0), -2 * phi),
         (0, 3, (0, 0), 0), (3, 0, (0, 1), 0), (1, 2, (0, 0), phi), (2, 1, (0, 1), phi)]
dag = lambda Z: np.conj(np.swapaxes(Z, -1, -2))
imtr = lambda Z: np.imag(np.trace(Z, axis1=-2, axis2=-1))

def trials(th):  # (orbital n, site, cell, amplitude)
    c, s = np.cos(th), np.sin(th)
    return [(0, 0, (0, 0), c), (0, 2, (-1, 0), s), (1, 2, (0, 0), c), (1, 0, (1, 0), -s)]

def lowdin(Z):
    e, V = np.linalg.eigh(dag(Z) @ Z)
    return Z @ ((V * (e ** -0.5)[..., None, :]) @ dag(V))

def bloch(k):
    H = np.zeros((len(k), 4, 4), complex)
    dH = np.zeros((2,) + H.shape, complex)
    for s in range(4):
        H[:, s, s] = eps[s]
    for s, u, D, ph in bonds:
        d = a * np.array(D) + tau[u] - tau[s]
        z = t * np.exp(1j * (ph + k @ d))
        H[:, s, u] += z
        H[:, u, s] += z.conj()
        for j in range(2):
            dH[j][:, s, u] += 1j * d[j] * z
            dH[j][:, u, s] += np.conj(1j * d[j] * z)
    return H, dH

def smooth_u(k, tr):
    Vo = np.linalg.eigh(bloch(k)[0])[1][:, :, :2]
    g = np.zeros((len(k), 4, 2), complex)
    for n, s, D, amp in tr:
        g[:, s, n] += amp * np.exp(-1j * (k @ (a * np.array(D) + tau[s])))
    return lowdin(Vo @ (dag(Vo) @ g))

def deriv(f, k, h):
    return [(f(k + h * e) - f(k - h * e)) / (2 * h) for e in np.eye(2)]

def sum_over_states(H, dH, no):
    e, V = np.linalg.eigh(H)
    vx, vy = dag(V) @ dH[0] @ V, dag(V) @ dH[1] @ V
    en, ec = e[:, :no, None], e[:, None, no:]
    w = np.imag(vx[:, :no, no:] * np.swapaxes(vy[:, no:, :no], 1, 2)) / (ec - en) ** 2
    return (w * ec).sum((1, 2)), (w * en).sum((1, 2)), -2 * w.sum((1, 2)), e, V

def chern_links(f):  # f: (N,N,orbitals,occupied), periodic over the mesh
    fx, fy = np.roll(f, -1, 0), np.roll(f, -1, 1)
    fxy = np.roll(fx, -1, 1)
    ln = lambda p, q: np.linalg.det(dag(p) @ q)
    return -np.angle(ln(f, fx) * ln(fx, fxy) * ln(fxy, fy) * ln(fy, f)).sum() / (2 * np.pi)

def mesh(N, lat):
    g = 2 * np.pi * np.arange(N) / (N * lat)
    return np.stack(np.meshgrid(g, g, indexing='ij'), -1).reshape(-1, 2)

def apply_H(w):
    out = w * eps[None, None, :, None]
    for s, u, D, ph in bonds:
        z = t * np.exp(1j * ph)
        out[:, :, s] += z * np.roll(w[:, :, u], (-D[0], -D[1]), (0, 1))
        out[:, :, u] += np.conj(z) * np.roll(w[:, :, s], D, (0, 1))
    return out

def sample(L, B=0.0):
    ci, cj = np.divmod(np.arange(L * L), L)
    pos = (a * np.stack([ci, cj], 1)[:, None, :] + tau[None]).reshape(-1, 2)
    pos = pos - pos.mean(0)
    H = np.diag(np.tile(eps, L * L)).astype(complex)
    for s, u, D, ph in bonds:
        ok = (ci + D[0] < L) & (cj + D[1] < L)
        p = (ci[ok] * L + cj[ok]) * 4 + s
        q = ((ci[ok] + D[0]) * L + cj[ok] + D[1]) * 4 + u
        pe = 0.5 * B * (pos[q, 0] * pos[p, 1] - pos[q, 1] * pos[p, 0])  # Peierls phase, H(p+A)
        H[p, q] = t * np.exp(1j * (ph - pe))
        H[q, p] = np.conj(H[p, q])
    return H, pos, ci, cj

def operators(H, pos):
    v = [1j * H * (pos[None, :, j] - pos[:, None, j]) for j in range(2)]
    return v, pos[:, 0, None] * v[1] - pos[:, 1, None] * v[0]

expect = lambda O, W: np.real(np.sum(W.conj() * (O @ W), 0))
muB = pc['atomic unit of mag. dipole mom.'][0] / pc['Bohr magneton'][0]
uA = pc['atomic unit of current'][0] * 1e6
print(f"a = {a} bohr, A0 = {A0} bohr^2, t = {t} Ha, site energies = {eps.tolist()} Ha")
H2 = sample(2)[0]
loops = [(0, 1, 2, 3), (1, 8, 11, 2), (3, 2, 5, 4), (2, 11, 12, 5)]
fl = [np.angle(np.prod([H2[l[i], l[(i + 1) % 4]] for i in range(4)])) / np.pi for l in loops]
print("plaquette fluxes / pi (mod 2) =", np.round(fl, 4).tolist())
print(f"1 a.u. moment = {muB:.4f} muB; 1 a.u. of M (current) = {uA:.2f} microampere")

# moment operator against -dE/dB; step error O(B^2), round-off about 1e-8
H4, p4 = sample(4)[:2]
m4 = -0.5 * expect(operators(H4, p4)[1], np.linalg.eigh(H4)[1][:, :32]).sum()
Eb = lambda B: np.linalg.eigvalsh(sample(4, B)[0])[:32].sum()
mfd = -(Eb(1e-6) - Eb(-1e-6)) / 2e-6
assert abs(m4 - mfd) < 1e-6
print(f"L=4: <m> = {m4:.6f} a.u., -dE/dB = {mfd:.6f} a.u.")

N = 32
k = mesh(N, a)
Hk, dHk = bloch(k)
lc_t, ic_t, om, ek, Vk = sum_over_states(Hk, dHk, 2)
per = np.exp(1j * (k @ tau.T))[:, :, None]
C1, C2 = 2 * np.pi * om.mean() / A0, chern_links((per * Vk[:, :, :2]).reshape(N, N, 4, 2))
assert abs(C1) < 1e-9 and abs(C2) < 1e-9
MLt, MIt = lc_t.mean() / A0, ic_t.mean() / A0
Msos = MLt + MIt
ls, is_ = sum_over_states(Hk + 0.3 * np.eye(4), dHk, 2)[:2]
assert abs((ls + is_).mean() / A0 - Msos) < 1e-10
print(f"bulk gap on mesh = {ek[:, 2].min() - ek[:, 1].max():.5f} Ha, Chern number = {C1:.1e}")
print(f"covariant M_LC = {MLt:.6e}, covariant M_IC = {MIt:.6e} a.u.")
print(f"sum over states M = {Msos:.6e} a.u.")

Ls, d = (12, 14, 16), 4
quad = lambda f: (f[0] - 2 * f[1] + f[2]) / (8 * A0)  # L^2 coefficient per area, step 2
S, mtot = {}, []
for L in Ls:
    H, pos, ci, cj = sample(L)
    e, V = np.linalg.eigh(H)
    no = 2 * L * L
    assert e[no] - e[no - 1] > 0.2 - 1e-12
    v, circ = operators(H, pos)
    S[L] = (H, pos, ci, cj, V[:, :no], v, circ)
    mtot.append(-0.5 * expect(circ, V[:, :no]).sum())
    print(f"L={L}: gap = {e[no] - e[no - 1]:.5f} Ha, moment = {mtot[-1]:.6f} a.u., "
          f"moment/area = {mtot[-1] / (L * L * A0):.6e} a.u.")
assert abs(quad(mtot) - Msos) < 1e-7
print(f"finite samples, L^2 coefficient: M = {quad(mtot):.6e} a.u.")

tol = 3e-7  # interior orbitals 4 cells from the edge are bulk-like up to exponential tails
Rg = np.round(np.fft.fftfreq(N, 1 / N))
xy = [a * Rg[:, None, None, None] + tau[None, None, :, 0, None],
      a * Rg[None, :, None, None] + tau[None, None, :, 1, None]]
fl2 = lambda w: w.reshape(-1, 2)
res = []
for th in (0.0, np.pi / 6):
    tr = trials(th)
    u = smooth_u(k, tr)
    ux, uy = deriv(lambda q: smooth_u(q, tr), k, 1e-4 / a)
    E = dag(u) @ Hk @ u
    Ax, Ay = 1j * dag(u) @ ux, 1j * dag(u) @ uy
    lc, ic, g = imtr(dag(ux) @ Hk @ uy), imtr(E @ dag(ux) @ uy), imtr(E @ Ax @ Ay)
    assert np.abs(lc + g - lc_t).max() < 1e-6 and np.abs(ic - g - ic_t).max() < 1e-6
    ML, MI, G = lc.mean() / A0, ic.mean() / A0, g.mean() / A0
    # bulk Wannier functions in real space
    w = np.fft.ifft2((per * u).reshape(N, N, 4, 2), axes=(0, 1))
    xw, yw, Hw = xy[0] * w, xy[1] * w, apply_H(w)
    MLw = np.imag(np.vdot(xw, apply_H(yw))) / A0
    vb = np.array([2 * np.imag((z.conj() * Hw).sum((0, 1, 2))) for z in (xw, yw)])
    assert np.abs(vb.sum(1)).max() < 1e-10
    K = np.zeros((2, 2))
    for i in range(-8, 9):
        for j in range(-8, 9):
            b = dag(fl2(np.roll(w, (i, j), (0, 1))))
            Hmn = b @ fl2(Hw)
            vv = np.array([2 * np.imag((b @ fl2(z)) * Hmn.conj()).sum() for z in (xw, yw)])
            K += np.outer(a * np.array([i, j]), vv) / (2 * A0)
            if (i, j) == (1, 0):
                four = (np.exp(1j * k[:, 0] * a)[:, None, None] * Ay).mean(0)
                assert np.abs(b @ fl2(yw) - four).max() < 1e-6
    MIw = -0.5 * (K[0, 1] - K[1, 0])
    assert abs(MLw - ML) < 1e-8 and abs(MIw - MI) < 1e-8 and abs(ML + MI - Msos) < 1e-8
    # localised orbitals of the finite samples
    parts = []
    for L in Ls:
        H, pos, ci, cj, Vo, v, circ = S[L]
        gm = np.zeros((4 * L * L, 2 * L * L))
        for n, s, D, amp in tr:
            ok = (ci + D[0] >= 0) & (ci + D[0] < L)
            gm[((ci[ok] + D[0]) * L + cj[ok]) * 4 + s, (ci[ok] * L + cj[ok]) * 2 + n] = amp
        W = lowdin(Vo @ (dag(Vo) @ gm))
        oi, oj = np.repeat(ci, 2), np.repeat(cj, 2)
        I = (oi >= d) & (oi < L - d) & (oj >= d) & (oj < L - d)
        c = expect(circ, W)
        rb = (np.abs(W) ** 2).T @ pos
        vs = np.array([expect(z, W) for z in v])
        HW = dag(W) @ H @ W
        vij = [2 * np.imag((dag(W) @ (pos[:, j, None] * W)) * HW.T) for j in range(2)]
        for j in range(2):
            assert np.abs(vij[j] + vij[j].T).max() < 1e-10
            assert np.abs(vij[j].sum(1) - vs[j]).max() < 1e-10
        rxv = rb[:, 0] * vs[1] - rb[:, 1] * vs[0]
        cross = rb[:, 0] * vij[1][:, I].sum(1) - rb[:, 1] * vij[0][:, I].sum(1)
        parts.append(-0.5 * np.array([c[I].sum(), (c - rxv)[~I].sum(), rxv[~I].sum(),
                                      cross[~I].sum(), (rxv - cross)[~I].sum()]))
        assert abs(parts[-1][:3].sum() - mtot[Ls.index(L)]) < 1e-8
        assert abs(parts[-1][0] / ((L - 2 * d) ** 2 * A0) - ML) < tol
    q = quad(parts)
    assert abs(q[0] - ML) < tol and abs(q[1]) < tol and abs(q[2] - MI) < tol
    assert abs(q[3] - MI) < tol and abs(q[4]) < tol
    mid = L // 2
    ix = (np.arange(L) - mid) % N
    for n in range(2):
        ov = np.vdot(w[np.ix_(ix, ix)][..., n].ravel(), W[:, (mid * L + mid) * 2 + n])
        assert abs(ov - 1) < 1e-7
    for dd in (4, 6):
        right = vs[1][(oj == mid) & (oi >= L - dd)].sum() / a
        left = vs[1][(oj == mid) & (oi < dd)].sum() / a
        top = vs[0][(oi == mid) & (oj >= L - dd)].sum() / a
        assert abs(right - K[0, 1]) < tol and abs(left + K[0, 1]) < tol
        assert abs(top - K[1, 0]) < tol
    prof = [vs[1][(oj == mid) & (oi == L - 1 - s)].sum() / a for s in range(4)]
    print(f"--- gauge with trial mixing angle {th / np.pi:.4f} pi (all a.u.) ---")
    print(f"k space:      M_LC = {ML:.6e}, M_IC = {MI:.6e}, G = {G:.6e}")
    print(f"bulk Wannier: M_LC = {MLw:.6e}, M_IC = {MIw:.6e}")
    print(f"samples:      M_LC = {q[0]:.6e}, M_IC = {q[2]:.6e}, sum = {q[0] + q[2]:.6e}")
    print(f"L^2 coeff: crossing {q[3]:.6e}, S-S {q[4]:.1e}, surface self-rotation {q[1]:.1e}")
    print(f"bulk vbar_1 = ({vb[0, 0]:.5e}, {vb[1, 0]:.5e}), vbar_2 = ({vb[0, 1]:.5e}, {vb[1, 1]:.5e})")
    print(f"K_xy = {K[0, 1]:.6e}, K_yx = {K[1, 0]:.6e}")
    print(f"L=16 edges: right {right:.6e}, left {left:.6e}, top {top:.6e}")
    print("right edge v_y/a by cell, outermost first:", ", ".join(f"{z:.3e}" for z in prof))
    for L, p in zip(Ls, parts):
        print(f"L={L} moments: interior {p[0]:.5f}, surf. self-rot. {p[1]:.5f}, surf. itin. {p[2]:.5f}")
    res.append((ML, MI, np.abs(vb).max()))
assert abs(res[0][0] - res[1][0]) > 1e-5 and res[1][2] > 1e-5   # gauge-dependent split
assert min(abs(res[0][1]), abs(res[1][1])) > 1e-6                # M_IC cannot be dropped
assert abs(sum(res[0][:2]) - sum(res[1][:2])) < 1e-8

# two-band model, lattice constant 1 bohr: H = s[sin kx X + sin ky Y + (m + cos kx + cos ky) Z]
X, Y, Z = np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.diag([1.0, -1.0])
sc, N2, shift = 0.05, 48, 0.1
k2 = mesh(N2, 1.0)

def two_band(q, m):
    sx, sy, cx, cy = [f(q[:, j])[:, None, None] for f in (np.sin, np.cos) for j in (0, 1)]
    return sc * (sx * X + sy * Y + (m + cx + cy) * Z), \
        [sc * (cx * X - sx * Z) + 0j, sc * (cy * Y - sy * Z)]

Hq, dq = two_band(k2, 1.0)
l0, i0, _, _, Vq = sum_over_states(Hq, dq, 1)
l1, i1 = sum_over_states(Hq + shift * np.eye(2), dq, 1)[:2]
Cq = chern_links(Vq[:, :, :1].reshape(N2, N2, 2, 1))
dM = (l1 + i1 - l0 - i0).mean()
assert abs(abs(Cq) - 1) < 1e-8 and abs(dM + shift * Cq / (2 * np.pi)) < 1e-9
assert (np.abs(Vq[:, :, 0]) ** 2).min(0).max() < 1e-12  # projection on either orbital fails
print(f"two-band s = {sc} Ha, m = 1: C = {Cq:.4f}; shift {shift} Ha changes formula by {dM:.6e} a.u.")

def u1(q, on):
    Vo = np.linalg.eigh(two_band(q, 3.0)[0])[1][:, :, :1]
    ph = np.exp(1j * on * (np.sin(q[:, 0]) + 0.7 * np.cos(q[:, 0] + 2 * q[:, 1])))
    return lowdin(Vo @ dag(Vo)[:, :, 1:]) * ph[:, None, None]

H3 = two_band(k2, 3.0)[0] + shift * np.eye(2)
one = []
for on in (0, 1):
    ux, uy = deriv(lambda q: u1(q, on), k2, 1e-4)
    u = u1(k2, on)
    one.append((imtr(dag(ux) @ H3 @ uy), imtr(dag(u) @ H3 @ u @ dag(ux) @ uy)))
dev = max(np.abs(one[0][j] - one[1][j]).max() for j in range(2))
assert dev < 1e-6
print(f"one band, m = 3: largest gauge change of LC, IC integrands = {dev:.1e} a.u.")
print(f"result: M = {Msos:.6e} a.u. = {Msos * uA:.4f} microampere")
print(f"result: M*A0 = {Msos * A0:.6f} a.u. = {Msos * A0 * muB:.6f} muB per cell")
print("ALL CHECKS PASSED")
```

Output:

```
a = 6.0 bohr, A0 = 36.0 bohr^2, t = -0.05 Ha, site energies = [-0.15, 0.1, -0.1, 0.15] Ha
plaquette fluxes / pi (mod 2) = [0.3333, 0.3333, 0.3333, -1.0]
1 a.u. moment = 2.0000 muB; 1 a.u. of M (current) = 6623.62 microampere
L=4: <m> = 0.194097 a.u., -dE/dB = 0.194097 a.u.
bulk gap on mesh = 0.20009 Ha, Chern number = -4.4e-18
covariant M_LC = 1.937048e-04, covariant M_IC = 1.937048e-04 a.u.
sum over states M = 3.874095e-04 a.u.
L=12: gap = 0.20051 Ha, moment = 1.919570 a.u., moment/area = 3.702875e-04 a.u.
L=14: gap = 0.20038 Ha, moment = 2.629874 a.u., moment/area = 3.727145e-04 a.u.
L=16: gap = 0.20029 Ha, moment = 3.451751 a.u., moment/area = 3.745389e-04 a.u.
finite samples, L^2 coefficient: M = 3.874095e-04 a.u.
--- gauge with trial mixing angle 0.0000 pi (all a.u.) ---
k space:      M_LC = 2.209476e-04, M_IC = 1.664619e-04, G = -2.724283e-05
bulk Wannier: M_LC = 2.209476e-04, M_IC = 1.664619e-04
samples:      M_LC = 2.209476e-04, M_IC = 1.664619e-04, sum = 3.874095e-04
L^2 coeff: crossing 1.664619e-04, S-S 2.6e-13, surface self-rotation 8.5e-18
bulk vbar_1 = (-3.71066e-04, 3.89455e-04), vbar_2 = (3.71066e-04, -3.89455e-04)
K_xy = -1.655065e-04, K_yx = 1.674174e-04
L=16 edges: right -1.655065e-04, left 1.655065e-04, top 1.674174e-04
right edge v_y/a by cell, outermost first: -1.607e-04, -4.825e-06, -1.073e-08, -1.705e-10
L=12 moments: interior 0.12727, surf. self-rot. 0.83059, surf. itin. 0.96172
L=14 moments: interior 0.28635, surf. self-rot. 1.04159, surf. itin. 1.30194
L=16 moments: interior 0.50906, surf. self-rot. 1.25259, surf. itin. 1.69010
--- gauge with trial mixing angle 0.1667 pi (all a.u.) ---
k space:      M_LC = 3.041763e-03, M_IC = -2.654354e-03, G = -2.848059e-03
bulk Wannier: M_LC = 3.041763e-03, M_IC = -2.654354e-03
samples:      M_LC = 3.041763e-03, M_IC = -2.654354e-03, sum = 3.874095e-04
L^2 coeff: crossing -2.654354e-03, S-S -1.5e-12, surface self-rotation 2.6e-17
bulk vbar_1 = (-3.45548e-02, 3.42392e-02), vbar_2 = (3.45548e-02, -3.42392e-02)
K_xy = 5.476125e-03, K_yx = 1.674174e-04
L=16 edges: right 5.476125e-03, left -5.476125e-03, top 1.674174e-04
right edge v_y/a by cell, outermost first: 5.462e-03, 1.408e-05, 9.790e-08, 6.093e-10
L=12 moments: interior 1.75206, surf. self-rot. 0.54047, surf. itin. -0.37296
L=14 moments: interior 3.94213, surf. self-rot. 0.67500, surf. itin. -1.98725
L=16 moments: interior 7.00822, surf. self-rot. 0.80953, surf. itin. -4.36600
two-band s = 0.05 Ha, m = 1: C = -1.0000; shift 0.1 Ha changes formula by 1.591549e-02 a.u.
one band, m = 3: largest gauge change of LC, IC integrands = 2.1e-09 a.u.
result: M = 3.874095e-04 a.u. = 2.5661 microampere
result: M*A0 = 0.013947 a.u. = 0.027893 muB per cell
ALL CHECKS PASSED
```
